**Neutron charge radius, Dirac slope and Foldy term**

The program tests $r_E^2=r_1^2+3\kappa/(2M^2)$ for a neutral spin-1/2 particle. Here $r_E^2$ and $r_1^2$ are $-6$ times the slopes of $G_E$ and $F_1$ at $Q^2=0$, $\kappa$ is the anomalous moment in units of $e/(2M)$, and $M$ is the neutron mass. It asserts that explicit Breit-frame spinors give $G_E=F_1-Q^2F_2/(4M^2)$, and that light-front spinors give $F_1$ without a helicity flip. It also diagonalizes a Dirac Hamiltonian in a weak periodic potential and asserts that the level splitting follows the sum $r_E^2$, including a case where the two parts cancel. Quadrature over model densities tests the relations between slopes and second moments, and the inversion from $G_E$ to $F_1$. The output gives a Foldy term of $-0.12675\ \mathrm{fm}^2$ and, for the input $r_E^2=-0.116\ \mathrm{fm}^2$, a remainder $r_1^2=+0.01075\ \mathrm{fm}^2$. A two-Gaussian density with $0.09\,e$ of separated charge gives the same small remainder, so that remainder does not rule out charge separation.

## Numerical verification

```python
# Result under test: for a neutral spin-1/2 particle (the neutron)
#     rE2 = r12 + 3*kappa/(2*M^2)
# rE2 = -6 dG_E/dQ^2 and r12 = -6 dF1/dQ^2, both at Q^2 = 0.
# F1, F2: Dirac and Pauli form factors; G_E = F1 - Q^2 F2/(4 M^2).
# kappa = F2(0), in units of e/(2M); M: neutron mass.
# Units: hbar = c = 1, lengths in fm, M in 1/fm.
# The tests use explicit spinors, a diagonalized Dirac Hamiltonian,
# and quadrature over explicit charge densities.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

compton = const.hbar / (const.m_n * const.c) * 1e15
M = 1.0 / compton
moment = const.physical_constants[
    "neutron mag. mom. to nuclear magneton ratio"][0]
kappa = moment * const.m_n / const.m_p
foldy = 1.5 * kappa / M**2
rE2_input = -0.116          # fm^2, input supplied by the problem
rE2_rounded = -0.12         # fm^2, same input rounded to two figures
r12 = rE2_input - foldy

# Dirac matrices in the standard representation
one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
pauli = [sx, sy, sz]
gamma = [np.kron(sz, one)] + [np.kron(1j * sy, s) for s in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])


def vertex(mu, q, f1, f2):
    """Current vertex; q holds contravariant components of p' - p."""
    result = f1 * gamma[mu]
    for nu in range(4):
        sigma = 0.5j * (gamma[mu] @ gamma[nu] - gamma[nu] @ gamma[mu])
        result = result + 1j * sigma * metric[nu] * q[nu] * f2 / (2 * M)
    return result


def rest_spin_spinors(p):
    energy = np.sqrt(M**2 + p @ p)
    sp = sum(p[i] * pauli[i] for i in range(3))
    return np.sqrt(energy + M) * np.vstack([one, sp / (energy + M)])


def breit_charge(Q2, f1, f2):
    """Matrix J^0/(2M) in spin space for p' = -p = q/2."""
    direction = np.array([2.0, -1.0, 2.0]) / 3.0
    qvec = np.sqrt(Q2) * direction
    q = np.concatenate([[0.0], qvec])
    out, inc = rest_spin_spinors(qvec / 2), rest_spin_spinors(-qvec / 2)
    return out.conj().T @ gamma[0] @ vertex(0, q, f1, f2) @ inc / (2 * M)


def slope(function, h):
    """One-sided second-order derivative with respect to Q^2 at zero."""
    return (4 * function(h) - function(2 * h) - 3 * function(0.0)) / (2 * h)


# Smooth trial form factors with the required values at Q^2 = 0
cut2 = 18.0                 # fm^-2, trial fall-off scale


def F1_trial(Q2):
    return -r12 * Q2 / 6 / (1 + Q2 / cut2)**3


def F2_trial(Q2):
    return kappa / (1 + Q2 / cut2)**2


# Breit-frame current gives G_E times the unit matrix, also at large Q^2
for Q2 in (0.3, 5.0, 40.0):
    for f1, f2 in ((0.7, -1.3), (F1_trial(Q2), F2_trial(Q2))):
        expected = (f1 - Q2 * f2 / (4 * M**2)) * np.eye(2)
        assert np.allclose(breit_charge(Q2, f1, f2), expected, atol=1e-12)


def charge_2M(Q2):
    return breit_charge(Q2, F1_trial(Q2), F2_trial(Q2))[0, 0].real


def charge_2E(Q2):
    return charge_2M(Q2) / np.sqrt(1 + Q2 / (4 * M**2))


def unit_charge_2E(Q2):
    value = breit_charge(Q2, 1.0, 0.0)[0, 0].real
    return value / np.sqrt(1 + Q2 / (4 * M**2))


# Radius from the slope of the spinor current, in both normalizations
radius_2M = -6 * slope(charge_2M, 1e-3)
radius_2E = -6 * slope(charge_2E, 1e-3)
extra_unit_charge = -6 * slope(unit_charge_2E, 1e-3)
assert abs(radius_2M - (r12 + foldy)) < 1e-7
assert abs(radius_2E - (r12 + foldy)) < 1e-7
assert abs(extra_unit_charge - 0.75 / M**2) < 1e-7


# Light-front helicity spinors: J^+ without helicity flip gives F1
def light_front_spinors(plus, perp):
    chi = np.array([[1, 0], [0, 1], [1, 0], [0, -1]]) / np.sqrt(2)
    operator = plus * np.eye(4) + M * gamma[0]
    for i in range(2):
        operator = operator + perp[i] * gamma[0] @ gamma[i + 1]
    minus = (M**2 + perp @ perp) / plus
    p = np.array([(plus + minus) / 2, *perp, (plus - minus) / 2])
    u = operator @ chi / np.sqrt(plus)
    slash = sum(metric[m] * p[m] * gamma[m] for m in range(4))
    assert np.allclose(slash @ u, M * u, atol=1e-10)
    return p, u


plus = 7.0
p_in, u_in = light_front_spinors(plus, np.array([0.4, -0.9]))
p_out, u_out = light_front_spinors(plus, np.array([1.7, 0.8]))
q = p_out - p_in
f1, f2 = 0.37, -1.4
gamma_plus = vertex(0, q, f1, f2) + vertex(3, q, f1, f2)
J_plus = u_out.conj().T @ gamma[0] @ gamma_plus @ u_in / (2 * plus)
assert np.allclose(np.diag(J_plus), f1, atol=1e-12)
flip = np.hypot(q[1], q[2]) * abs(f2) / (2 * M)
assert np.allclose([abs(J_plus[0, 1]), abs(J_plus[1, 0])], flip, atol=1e-12)


# Neutral Dirac particle in the potential energy U*cos(2 k x), M = 1
def radius_from_levels(r12_M2, k=0.02, U=1e-3, nmax=7):
    """Effective rE2*M^2 from the cosine-sine level splitting."""
    size = 2 * nmax + 1
    H = np.zeros((2 * size, 2 * size), dtype=complex)
    for a in range(size):
        H[2*a:2*a+2, 2*a:2*a+2] = sx * k * (a - nmax) + sz
        for b in (a - 2, a + 2):
            if 0 <= b < size:
                transfer = (a - b) * k
                dirac = -transfer**2 * r12_M2 / 6 * one
                pauli_term = kappa * transfer / 2 * (sz @ sx)
                H[2*a:2*a+2, 2*b:2*b+2] = U / 2 * (dirac + pauli_term)
    assert np.allclose(H, H.conj().T, rtol=0, atol=1e-14)
    # Parity reverses momentum and the sign of the lower component.
    # Separate sectors keep the levels identified even when degenerate.
    parity = np.kron(np.eye(size)[::-1], sz.real)
    assert np.allclose(H @ parity, parity @ H, rtol=0, atol=1e-14)
    signs, basis = np.linalg.eigh(parity)
    positive = []
    for sector in (basis[:, signs > 0], basis[:, signs < 0]):
        energies = np.linalg.eigvalsh(sector.T @ H @ sector)
        positive.append(energies[energies > 0])
    # The even sector also holds the zero-momentum state, its lowest one
    cosine_energy, sine_energy = positive[0][1], positive[1][0]
    return -1.5 * (cosine_energy - sine_energy) / (k**2 * U)


level_cases = []
for r12_M2 in (0.0, r12 * M**2, -1.5 * kappa):
    found = radius_from_levels(r12_M2)
    # relative corrections of order (k/M)^2 = 4e-4 are expected
    assert abs(found - (r12_M2 + 1.5 * kappa)) < 1e-3 * abs(1.5 * kappa)
    level_cases.append(found / M**2)

# Neutral density: positive Gaussian core, broader negative Gaussian
core = 0.60                 # fm, chosen width
outer = np.sqrt(core**2 - rE2_input / 1.5)


def density(r):
    def gauss(w):
        return np.exp(-(r / w)**2) / (np.pi**1.5 * w**3)
    return gauss(core) - gauss(outer)


def integrate(function, upper=8.0):
    return quad(function, 0, upper, epsabs=1e-13, epsrel=1e-12,
                limit=300)[0]


def GE_density(Q2):
    Q = np.sqrt(Q2)
    return integrate(lambda r: 4 * np.pi * r**2 * density(r)
                     * np.sinc(Q * r / np.pi))


def F1_from_density(Q2):
    tau = Q2 / (4 * M**2)
    return (GE_density(Q2) + tau * F2_trial(Q2)) / (1 + tau)


# F2_trial serves here as G_M: both equal kappa at Q^2 = 0
moment_r2 = integrate(lambda r: 4 * np.pi * r**4 * density(r))
rE2_density = -6 * slope(GE_density, 0.02)
r12_density = -6 * slope(F1_from_density, 0.02)
assert abs(rE2_density - moment_r2) < 1e-5
assert abs(r12_density - (moment_r2 - foldy)) < 1e-5
zero_radius = brentq(density, 0.1, 2.0)
core_charge = integrate(lambda r: 4 * np.pi * r**2 * density(r), zero_radius)
total_charge = integrate(lambda r: 4 * np.pi * r**2 * density(r))
assert density(0.0) > 0 and density(1.5) < 0
assert core_charge > 0.01 and abs(total_charge) < 1e-10


# Two-dimensional density: second moment equals -4 times the slope
def flat_density(b):
    return (np.exp(-(b / 0.7)**2) / (np.pi * 0.7**2)
            - np.exp(-(b / 0.5)**2) / (np.pi * 0.5**2))


def F_flat(Q2):
    return integrate(lambda b: 2 * np.pi * b * flat_density(b)
                     * j0(np.sqrt(Q2) * b))


moment_b2 = integrate(lambda b: 2 * np.pi * b**3 * flat_density(b))
assert abs(-4 * slope(F_flat, 0.02) - moment_b2) < 1e-5

# The sign statement holds for both versions of the input
r12_rounded = rE2_rounded - foldy
assert rE2_input < 0 < r12 and r12_rounded > 0
assert abs(r12) < 0.15 * abs(foldy)

bohr_fm = const.physical_constants["Bohr radius"][0] * 1e15
print(f"neutron moment = {moment:.5f} nuclear magnetons")
print(f"mass ratio M_n/M_p = {const.m_n / const.m_p:.6f}")
print(f"kappa = {kappa:.5f} (units e/(2 M_n))")
print(f"reduced Compton length 1/M = {compton:.5f} fm")
print(f"neutron mass M = {M:.4f} 1/fm")
print(f"Foldy term 3 kappa/(2 M^2) = {foldy:.5f} fm^2")
print(f"Foldy term converted = {foldy / bohr_fm**2:.4e} bohr^2")
print(f"input rE2 = {rE2_input:.3f} fm^2")
print(f"input rE2 converted = {rE2_input / bohr_fm**2:.4e} bohr^2")
print(f"ratio Foldy/rE2 = {foldy / rE2_input:.3f}")
print(f"Dirac r12 = rE2 - Foldy = {r12:+.5f} fm^2")
print(f"Dirac r12 converted = {r12 / bohr_fm**2:+.3e} bohr^2")
print(f"rounded input rE2 = {rE2_rounded:.2f} fm^2")
print(f"r12 from rounded input = {r12_rounded:+.5f} fm^2")
print(f"transverse <b^2> = 2 r12/3 = {2 * r12 / 3:+.5f} fm^2")
print(f"rE2 from spinor current, 2M norm = {radius_2M:.5f} fm^2")
print(f"rE2 from spinor current, 2E norm = {radius_2E:.5f} fm^2")
print(f"unit charge, 2E norm: extra = {extra_unit_charge:.5f} fm^2")
print("levels: k = 0.02 M, potential amplitude U = 0.001 M")
print(f"levels, r12 = 0: rE2 = {level_cases[0]:.5f} fm^2")
print(f"levels, neutron r12: rE2 = {level_cases[1]:.5f} fm^2")
print(f"levels, cancelling r12 = {-foldy:+.5f} fm^2:")
print(f"  magnitude of rE2 = {abs(level_cases[2]):.5f} fm^2")
print(f"density: core width = {core:.2f} fm")
print(f"density: outer width = {outer:.4f} fm")
print(f"density: sign change at r = {zero_radius:.4f} fm")
print(f"density: positive core charge = {core_charge:.4f} e")
print(f"density: rE2 from slope = {rE2_density:.5f} fm^2")
print(f"density: r12 by inversion = {r12_density:+.5f} fm^2")
print("no test failed")
```

Printed output:

```
neutron moment = -1.91304 nuclear magnetons
mass ratio M_n/M_p = 1.001378
kappa = -1.91568 (units e/(2 M_n))
reduced Compton length 1/M = 0.21002 fm
neutron mass M = 4.7615 1/fm
Foldy term 3 kappa/(2 M^2) = -0.12675 fm^2
Foldy term converted = -4.5262e-11 bohr^2
input rE2 = -0.116 fm^2
input rE2 converted = -4.1424e-11 bohr^2
ratio Foldy/rE2 = 1.093
Dirac r12 = rE2 - Foldy = +0.01075 fm^2
Dirac r12 converted = +3.837e-12 bohr^2
rounded input rE2 = -0.12 fm^2
r12 from rounded input = +0.00675 fm^2
transverse <b^2> = 2 r12/3 = +0.00716 fm^2
rE2 from spinor current, 2M norm = -0.11600 fm^2
rE2 from spinor current, 2E norm = -0.11600 fm^2
unit charge, 2E norm: extra = 0.03308 fm^2
levels: k = 0.02 M, potential amplitude U = 0.001 M
levels, r12 = 0: rE2 = -0.12672 fm^2
levels, neutron r12: rE2 = -0.11598 fm^2
levels, cancelling r12 = +0.12675 fm^2:
  magnitude of rE2 = 0.00000 fm^2
density: core width = 0.60 fm
density: outer width = 0.6613 fm
density: sign change at r = 0.7709 fm
density: positive core charge = 0.0898 e
density: rE2 from slope = -0.11600 fm^2
density: r12 by inversion = +0.01075 fm^2
no test failed
```
